# Spin-lock-induced crossing and the two-thirds limit for nearly equivalent spins: verification in Python

```python
"""Spin-lock-induced crossing (SLIC) for a nearly equivalent spin-1/2 pair.

Result under test: a spin lock with nutation frequency equal to J swaps the
lowest x-quantised triplet state with the singlet in tau = 1/(sqrt(2) dnu);
a round trip magnetisation -> singlet order -> magnetisation yields at most 2/3.

Symbols (frequencies in Hz, H in Hz, U = exp(-2 pi i H t)):
  J    scalar coupling          dnu  shift difference of the two spins
  nut  nutation frequency       Fx   total x spin, the initial deviation density
  Q    singlet order, P_S - P_T/3
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq, minimize, minimize_scalar

sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.array([[1, 0], [0, -1]], complex) / 2
one2, one4 = np.eye(2), np.eye(4)
spin1 = [np.kron(s, one2) for s in (sx, sy, sz)]
spin2 = [np.kron(one2, s) for s in (sx, sy, sz)]
total = [a + b for a, b in zip(spin1, spin2)]
Fx = total[0]
dot = sum(a @ b for a, b in zip(spin1, spin2))
diff_z = spin1[2] - spin2[2]

plus = np.array([1, 1]) / np.sqrt(2)
minus = np.array([1, -1]) / np.sqrt(2)
T_plus = np.kron(plus, plus)
T_minus = np.kron(minus, minus)
T_zero = (np.kron(plus, minus) + np.kron(minus, plus)) / np.sqrt(2)
S = np.array([0, 1, -1, 0]) / np.sqrt(2)
T_zero_z = np.array([0, 1, 1, 0]) / np.sqrt(2)
P_S = np.outer(S, S)
Q = P_S - (one4 - P_S) / 3


def hamiltonian(J, dnu, nut):
    return J * dot + dnu / 2 * diff_z + nut * Fx


def propagator(J, dnu, nut, t):
    e, v = np.linalg.eigh(hamiltonian(J, dnu, nut))
    return (v * np.exp(-2j * np.pi * e * t)) @ v.conj().T


def rotation(axis, angle):
    n = np.array(axis, float) / np.linalg.norm(axis)
    return expm(-1j * angle * sum(c * F for c, F in zip(n, total)))


# The twelve rotations of a tetrahedron suffice to average a spin pair.
half_turns = [one4] + [rotation(a, np.pi) for a in np.eye(3)]
third_turns = [rotation((1, 1, 1), 2 * np.pi * k / 3) for k in range(3)]
rotations = [a @ b for a in half_turns for b in third_turns]


def singlet_filter(rho):
    return sum(R @ rho @ R.conj().T for R in rotations) / len(rotations)


def net_transfer(J, dnu, nut, t):
    """Minus the singlet population deviation after one pulse on Fx."""
    U = propagator(J, dnu, nut, t)
    return -(S @ U @ Fx @ U.conj().T @ S).real


def round_trip(J, dnu, nut, t, filtered=True):
    U = propagator(J, dnu, nut, t)
    rho = U @ Fx @ U.conj().T
    if filtered:
        rho = singlet_filter(rho)
    rho = U @ rho @ U.conj().T
    return np.trace(Fx @ rho).real / np.trace(Fx @ Fx).real


def two_level(dnu, detuning, t):
    omega = dnu / np.sqrt(2)
    eff = np.sqrt(omega**2 + detuning**2)
    return (omega / eff * np.sin(np.pi * eff * t))**2


J, dnu = 20.0, 2.0
r = dnu / J
tau = 1 / (np.sqrt(2) * dnu)

# Operator identities and couplings.
assert np.allclose(Q, -4 / 3 * dot)
assert np.allclose(diff_z @ S, T_zero_z)
H = hamiltonian(J, dnu, J)
coupling = abs(T_minus @ H @ S)
assert np.isclose(coupling, dnu / (2 * np.sqrt(2)))
assert np.isclose(abs(T_plus @ H @ S), coupling)
assert np.allclose(H @ T_zero, (J / 4) * T_zero)

# Avoided crossing found from the exact eigenvalues.
def gap(nut):
    e = np.linalg.eigvalsh(hamiltonian(J, dnu, nut))
    return e[1] - e[0]

crossing = minimize_scalar(gap, bounds=(J - 1, J + 1), method="bounded",
                           options={"xatol": 1e-9})
shift = crossing.x - J
shift_formula = dnu**2 / (16 * J)
assert abs(shift / shift_formula - 1) < 0.03      # next order is of size r^2
assert abs(crossing.fun / (dnu / np.sqrt(2)) - 1) < r**2

# First maximum of the transfer, from exact propagation.
times = np.linspace(0, 1.5 * tau, 2001)
curve = np.array([net_transfer(J, dnu, J, t) for t in times])
best_time = times[curve.argmax()]
assert abs(best_time / tau - 1) < 0.01
assert np.max(abs(curve - two_level(dnu, 0, times))) < r**2

# Response to a nutation error; the neglected shift costs about shift/dnu.
offsets = np.linspace(-3, 3, 61)
exact = np.array([net_transfer(J, dnu, J + d, tau) for d in offsets])
assert np.max(abs(exact - two_level(dnu, offsets, tau))) < 0.02

# Storage with the shift difference removed (dnu = 0): rotation average and
# common random-field relaxation agree.
U = propagator(J, dnu, J, tau)
after_pulse = U @ Fx @ U.conj().T
q = net_transfer(J, dnu, J, tau)
stored = singlet_filter(after_pulse)
assert np.allclose(stored, -q * Q, atol=1e-10)
L = -2j * np.pi * J * (np.kron(dot, one4) - np.kron(one4, dot.T))
for F in total:
    L = L + np.kron(F, F.T) - (np.kron(F @ F, one4)
                               + np.kron(one4, (F @ F).T)) / 2
relaxed = (expm(40 * L) @ after_pulse.reshape(16)).reshape(4, 4)
assert np.allclose(relaxed, stored, atol=1e-7)

# Round-trip yields.
f = round_trip(J, dnu, J, tau)
f_half = round_trip(J, dnu, J, tau / 2)
f_coherent = round_trip(J, dnu, J, tau, filtered=False)
f_negative = round_trip(-J, dnu, J, tau)
assert np.isclose(f, 2 / 3 * q**2, atol=1e-10)
assert abs(f - 2 / 3) < r**2 and abs(f_negative - 2 / 3) < r**2
assert abs(f_half - 2 / 3 * two_level(dnu, 0, tau / 2)**2) < r**2
assert f_coherent > 1 - r**2

# Leading correction in r = dnu/J; the remainder is a higher power of r.
r_small = 0.005
t_small = 1 / (np.sqrt(2) * r_small)
loss_coefficient = (1 - net_transfer(1, r_small, 1, t_small)) / r_small**2
assert abs(loss_coefficient / (9 / 128) - 1) < 0.03

# The match is selective: scan the nutation frequency.
scan = np.linspace(0, 60, 601)
scan_f = np.array([round_trip(J, dnu, n, tau) for n in scan])
best_nut = scan[scan_f.argmax()]
far_f = scan_f[abs(scan - J) > 5].max()
assert abs(best_nut - J) < 0.11 and far_f < 0.02

# Nutation error that halves the round-trip yield.
def half_yield(d):
    return round_trip(J, dnu, J + d, tau) - f / 2

upper, lower = brentq(half_yield, 0, 2), brentq(half_yield, -2, 0)
half_formula = brentq(lambda d: two_level(dnu, d, tau)**2 - 0.5, 0, 2)
assert abs((upper - lower) / 2 / half_formula - 1) < 0.03

# Free evolution with the lock off mixes the singlet with T0 along z.
free_times = np.linspace(0, 1 / J, 2001)
mixing = max(abs(T_zero_z @ propagator(J, dnu, 0, t) @ S)**2
             for t in free_times)
assert abs(mixing - dnu**2 / (J**2 + dnu**2)) < 1e-6

# Search over arbitrary unitaries before and after the singlet filter.
def unitary(x):
    a = x.reshape(4, 4)
    h = np.triu(a) + np.triu(a, 1).T + 1j * (np.tril(a, -1) - np.tril(a, -1).T)
    e, v = np.linalg.eigh(h)
    return (v * np.exp(-1j * e)) @ v.conj().T

def negative_yield(x):
    A, B = unitary(x[:16]), unitary(x[16:])
    order = (S @ A @ Fx @ A.conj().T @ S).real
    return -order * np.trace(Fx @ B @ Q @ B.conj().T).real / 2

rng = np.random.default_rng(7)
found = [-minimize(negative_yield, rng.normal(size=32), method="BFGS",
                   options={"maxiter": 200}).fun for _ in range(4)]
best_found = max(found)
assert best_found < 2 / 3 + 1e-9 and best_found > 2 / 3 - 1e-5

pops = [(v @ after_pulse @ v).real for v in (T_plus, T_zero, T_minus, S)]
print(f"scalar coupling J = {J:.1f} Hz")
print(f"shift difference = {dnu:.1f} Hz")
print(f"ratio r = shift difference / J = {r:.3f}")
print(f"singlet-triplet coupling = {coupling:.4f} Hz")
print(f"two-level splitting, formula = {dnu / np.sqrt(2):.4f} Hz")
print(f"minimum gap, exact = {crossing.fun:.4f} Hz")
print(f"crossing shift above J, exact = {shift:.5f} Hz")
print(f"crossing shift above J, formula = {shift_formula:.5f} Hz")
print(f"transfer time, formula = {tau:.4f} s")
print(f"time of first maximum, exact = {best_time:.4f} s")
print("population deviations after first pulse (dimensionless):")
for name, value in zip(("T+", "T0", "T-", "S"), pops):
    print(f"  {name} = {value:.5f}")
print(f"net transfer q, exact = {q:.5f}")
print(f"net transfer q, formula = {1 - 9 * r**2 / 128:.5f}")
print(f"loss coefficient (1-q)/r^2 at r = {r_small}: {loss_coefficient:.5f}")
print(f"loss coefficient, formula = {9 / 128:.5f}")
print(f"round-trip yield with filter = {f:.5f}")
print(f"ideal limit = {2 / 3:.5f}")
print(f"best yield found over arbitrary unitaries = {best_found:.5f}")
print(f"two pulses without filter, yield = {f_coherent:.5f}")
print(f"yield with both pulses of half length = {f_half:.5f}")
print(f"yield for J of opposite sign = {f_negative:.5f}")
print(f"best nutation frequency in scan = {best_nut:.1f} Hz")
print(f"largest yield more than 5 Hz from match = {far_f:.5f}")
for d in (-1.0, -0.5, 0.5, 1.0):
    print(f"yield at nutation error {d:+.1f} Hz = "
          f"{round_trip(J, dnu, J + d, tau):.4f}")
print(f"half-yield nutation errors, exact = {lower:.3f}, {upper:.3f} Hz")
print(f"half-yield nutation error, two-level = {half_formula:.3f} Hz")
print(f"largest free-evolution singlet mixing = {mixing:.5f}")
print("done: every assertion held")
```

Output:

```
scalar coupling J = 20.0 Hz
shift difference = 2.0 Hz
ratio r = shift difference / J = 0.100
singlet-triplet coupling = 0.7071 Hz
two-level splitting, formula = 1.4142 Hz
minimum gap, exact = 1.4140 Hz
crossing shift above J, exact = 0.01247 Hz
crossing shift above J, formula = 0.01250 Hz
transfer time, formula = 0.3536 s
time of first maximum, exact = 0.3537 s
population deviations after first pulse (dimensionless):
  T+ = 0.99908
  T0 = 0.00000
  T- = 0.00023
  S = -0.99931
net transfer q, exact = 0.99931
net transfer q, formula = 0.99930
loss coefficient (1-q)/r^2 at r = 0.005: 0.07038
loss coefficient, formula = 0.07031
round-trip yield with filter = 0.66575
ideal limit = 0.66667
best yield found over arbitrary unitaries = 0.66667
two pulses without filter, yield = 0.99978
yield with both pulses of half length = 0.16643
yield for J of opposite sign = 0.66575
best nutation frequency in scan = 20.0 Hz
largest yield more than 5 Hz from match = 0.00106
yield at nutation error -1.0 Hz = 0.2229
yield at nutation error -0.5 Hz = 0.5098
yield at nutation error +0.5 Hz = 0.5233
yield at nutation error +1.0 Hz = 0.2355
half-yield nutation errors, exact = -0.803, 0.828 Hz
half-yield nutation error, two-level = 0.816 Hz
largest free-evolution singlet mixing = 0.00990
done: every assertion held
```
